# Wavelength Dependence of Ripple Decay under a Fully Contacting Elastic Pad: verification in Python

```python
"""
Decay of a sinusoidal ripple polished by a fully contacting elastic pad.

Result under test: a(t) = a(0) exp(-rate*t),
    rate = pi * K * V * Eeff / wavelength,  Eeff = E / (1 - nu^2),
valid while a <= a_limit = p0 * wavelength / (pi * Eeff).
K: Preston coefficient, V: sliding speed, p0: mean pressure,
E, nu: Young modulus and Poisson ratio of the pad, a: ripple amplitude.
The removal law is -dh/dt = K * pressure * V. SI units are used inside.
All example inputs are rough typical values for a soft elastomer pad on
an aluminium mirror.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import root

pi = np.pi


def chebyshev(n):
    """Nodes from 1 to -1 and the spectral differentiation matrix."""
    x = np.cos(pi * np.arange(n + 1) / n)
    c = np.ones(n + 1)
    c[0] = c[-1] = 2.0
    c *= (-1.0) ** np.arange(n + 1)
    dx = x[:, None] - x[None, :]
    d = np.outer(c, 1 / c) / (dx + np.eye(n + 1))
    return x, d - np.diag(d.sum(axis=1))


def solve_pad(depth, nu, friction=0.0, n=50):
    """Elastic layer bonded at its base, with unit normal surface ripple.
    Lengths are in 1/k and stresses in units of the shear modulus.
    Returns depth nodes, both displacement profiles, pressure amplitude."""
    x, d = chebyshev(n)
    z = depth * (1 - x) / 2
    d1 = -2 / depth * d
    d2 = d1 @ d1
    m = n + 1
    one = np.eye(m)
    lame = 2 * nu / (1 - 2 * nu)
    mat = np.zeros((2 * m, 2 * m), dtype=complex)
    mat[:m, :m] = d2 - (lame + 2) * one
    mat[:m, m:] = -(lame + 1) * d1
    mat[m:, :m] = (lame + 1) * d1
    mat[m:, m:] = (lame + 2) * d2 - one
    normal_stress = np.concatenate([lame * one[0], (lame + 2) * d1[0]])
    shear_stress = np.concatenate([d1[0], -one[0]])
    rhs = np.zeros(2 * m, dtype=complex)
    mat[0] = shear_stress + 1j * friction * normal_stress
    mat[[n, m, 2 * m - 1]] = 0
    mat[n, n] = 1
    mat[m, m] = 1
    mat[2 * m - 1, 2 * m - 1] = 1
    rhs[m] = 1
    sol = np.linalg.solve(mat, rhs)
    return z, sol[:m], sol[m:], -(normal_stress @ sol)


def line_load_matrix(n, wavelength, e_eff):
    """Surface displacement from pressure, by summing periodic line loads.
    The self term integrates the logarithmic singularity."""
    j = np.arange(n)
    log_kernel = np.empty(n)
    log_kernel[1:] = np.log(2 * np.sin(pi * j[1:] / n))
    log_kernel[0] = -np.log(n)
    index = (j[:, None] - j[None, :]) % n
    return -2 / (pi * e_eff) * wavelength / n * log_kernel[index]


def contact_pressure(matrix, height, p0, active):
    """Pressure on the active cells with the prescribed mean pressure."""
    ids = np.flatnonzero(active)
    m = len(ids)
    system = np.zeros((m + 1, m + 1))
    system[:m, :m] = matrix[np.ix_(ids, ids)] * p0 / a_limit
    system[:m, m] = -1
    system[m, :m] = 1 / len(height)
    rhs = np.append(height[ids] / a_limit, 1.0)
    pressure = np.zeros(len(height))
    pressure[ids] = p0 * np.linalg.solve(system, rhs)[:m]
    return pressure


# Example inputs
E, nu, pad_thickness, pad_density = 1.0e6, 0.48, 3.0e-3, 1100.0
p0, V, K = 30.0e3, 0.3, 3.0e-13
wavelength, a0 = 2.0e-3, 500e-9
E_al, nu_al = 70e9, 0.35
texture, mean_gap, viscosity = 2.0e-6, 6.0e-6, 1.0e-3
friction, loss_tangent = 0.5, 0.1
E_hard, nu_hard = 300e6, 0.30
long_wavelength = 20e-3

# Derived formulas
k = 2 * pi / wavelength
E_eff = E / (1 - nu**2)
rate = pi * K * V * E_eff / wavelength
a_limit = p0 * wavelength / (pi * E_eff)
removal = K * p0 * V
pressure_ripple = E_eff * k * a0 / 2

# Elastic fields and stiffness against the boundary-value problem
for nu_test in (0.2, 0.3, 0.48):
    z, U, W, p = solve_pad(25.0, nu_test)
    W_formula = (1 + z / (2 * (1 - nu_test))) * np.exp(-z)
    U_formula = (z - 1 + 2 * nu_test) / (2 * (1 - nu_test)) * np.exp(-z)
    assert np.max(abs(W - W_formula)) < 1e-6
    assert np.max(abs(U - U_formula)) < 1e-6
    stiffness_formula = (2 * (1 + nu_test)) / (1 - nu_test**2) / 2
    assert abs(p / stiffness_formula - 1) < 1e-6

# Friction across the crests
def friction_formula(nu_value, f):
    beta = (1 - 2 * nu_value) / (2 * (1 - nu_value))
    return 1 / (1 + (beta * f)**2)


for nu_test in (0.2, 0.3, 0.48):
    p = solve_pad(25.0, nu_test, friction)[3]
    numeric = p.real * (1 - nu_test)
    assert abs(numeric - friction_formula(nu_test, friction)) < 1e-6
friction_factor = friction_formula(nu, friction)

# Evolution of two superposed ripples under the line-load kernel
n = 128
x = np.arange(n) * wavelength / n
matrix = line_load_matrix(n, wavelength, E_eff)
border = np.zeros((n + 1, n + 1))
border[:n, :n] = matrix * p0 / a_limit
border[:n, n] = -1
border[n, :n] = 1 / n
inverse = np.linalg.inv(border)


def height_rate(h):
    pressure = p0 * (inverse[:n, :n] @ (h / a_limit) + inverse[:n, n])
    return -K * V * pressure


def harmonic(values, order):
    return 2 * np.mean(values * np.cos(order * k * x))


h_start = a0 * (np.cos(k * x) + 0.5 * np.cos(3 * k * x))
h = h_start.copy()
duration, steps = 1 / rate, 300
dt = duration / steps
for _ in range(steps):
    s1 = height_rate(h)
    s2 = height_rate(h + dt * s1 / 2)
    s3 = height_rate(h + dt * s2 / 2)
    s4 = height_rate(h + dt * s3)
    h = h + dt * (s1 + 2 * s2 + 2 * s3 + s4) / 6
measured = {}
for order in (1, 3):
    ratio = harmonic(h, order) / harmonic(h_start, order)
    measured[order] = -np.log(ratio) / duration
    predicted = pi * K * V * E_eff / (wavelength / order)
    assert abs(measured[order] / predicted - 1) < 1e-3
removed_in_efold = np.mean(h_start - h)
assert abs(removed_in_efold / a_limit - 1) < 1e-6

# Contact limit and partial contact
everywhere = np.ones(n, dtype=bool)
below = contact_pressure(matrix, 0.99 * a_limit * np.cos(k * x), p0, everywhere)
above = contact_pressure(matrix, 1.01 * a_limit * np.cos(k * x), p0, everywhere)
assert below.min() > 0 > above.min()
active = everywhere.copy()
for _ in range(n):
    partial = contact_pressure(matrix, 2 * a_limit * np.cos(k * x), p0, active)
    if partial.min() >= 0:
        break
    active &= partial > 0
assert partial.min() >= 0
partial_factor = harmonic(partial, 1) / (2 * p0)
# The closed periodic contact solution gives first harmonic p0*(2-a_limit/a)
assert abs(partial_factor - (2 - 0.5) / 2) < 0.02

# Texture and slurry: linear formula against the nonlinear coupled problem
fluid_ratio = 6 * viscosity * V * texture / (p0 * k * mean_gap**3)
texture_factor = 1 / (1 + texture / a_limit)
combined_factor = (1 / (1 + texture / a_limit + 1j * fluid_ratio)).real


def fluid_pressure(gap):
    """Zero-mean periodic solution of the one-dimensional Reynolds equation."""
    flow_gap = np.mean(gap**-2) / np.mean(gap**-3)
    gradient = 6 * viscosity * V * (gap - flow_gap) / gap**3
    modes = np.fft.rfft(gradient)
    wave = k * np.arange(len(modes))
    modes[0] = 0
    modes[1:] /= 1j * wave[1:]
    return np.fft.irfft(modes, len(gap))


def nonlinear_factor(with_fluid):
    m = 64
    grid = np.arange(m) * wavelength / m
    shape = np.cos(k * grid)
    kernel = line_load_matrix(m, wavelength, E_eff)

    def residual(v):
        log_p = v[:-1]
        solid = p0 * np.exp(log_p)
        total = solid.copy()
        if with_fluid:
            total += fluid_pressure(mean_gap - texture * log_p)
        fit = (kernel @ total + texture * log_p) / a0 - shape - v[-1]
        return np.append(fit, np.mean(np.exp(log_p)) - 1)

    answer = root(residual, np.zeros(m + 1), tol=1e-10)
    assert np.max(abs(residual(answer.x))) < 1e-6
    solid = p0 * np.exp(answer.x[:-1])
    return 2 * np.mean(solid * shape) / (p0 * a0 / a_limit)


texture_numeric = nonlinear_factor(False)
combined_numeric = nonlinear_factor(True)
assert abs(texture_numeric - texture_factor) < 2e-3
assert abs(combined_numeric - combined_factor) < 2e-3

# Viscoelastic exponent from a power-law relaxation modulus t^(-exponent)
exponent = 2 / pi * np.arctan(loss_tangent)


def dynamic_modulus(omega):
    parts = []
    for name, wave in (("sin", np.sin), ("cos", np.cos)):
        head = quad(lambda t: t**-exponent * wave(omega * t), 0, 2 * pi)[0]
        tail = quad(lambda t: t**-exponent, 2 * pi, np.inf,
                    weight=name, wvar=omega)[0]
        parts.append(omega * (head + tail))
    return parts


storage1, loss1 = dynamic_modulus(1.0)
storage2, loss2 = dynamic_modulus(2.0)
assert abs(loss1 / storage1 - loss_tangent) < 1e-4
assert abs(storage2 / storage1 - 2**exponent) < 1e-4

# Remaining neglected effects
thickness_factor = solve_pad(k * pad_thickness, nu)[3].real * (1 - nu)
k_long = 2 * pi / long_wavelength
long_factor = solve_pad(k_long * pad_thickness, nu)[3].real * (1 - nu)
E_eff_al = E_al / (1 - nu_al**2)
workpiece_loss = 1 - 1 / (1 + E_eff / E_eff_al)
shear_speed = np.sqrt(E / (2 * (1 + nu)) / pad_density)
texture_wavelength = pi * E_eff * texture / p0
E_eff_hard = E_hard / (1 - nu_hard**2)
a_limit_hard = p0 * wavelength / (pi * E_eff_hard)
hard_factor = 1 / (1 + texture / a_limit_hard)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Pad Young modulus", E / 1e6, "MPa")
show("Pad Poisson ratio", nu)
show("Pad thickness", pad_thickness * 1e3, "mm")
show("Mean pressure", p0 / 1e3, "kPa")
show("Sliding speed", V, "m/s")
show("Preston coefficient", K, "1/Pa")
show("Wavelength", wavelength * 1e3, "mm")
show("Initial amplitude", a0 * 1e9, "nm")
show("Effective pad modulus", E_eff / 1e6, "MPa")
show("Pressure ripple amplitude", pressure_ripple / 1e3, "kPa")
show("Mean removal rate", removal * 1e9 * const.minute, "nm/min")
show("Decay rate", rate * const.hour, "1/h")
show("Decay rate converted", rate, "1/s")
show("Decay time", 1 / rate / const.minute, "min")
show("Simulated rate, full wavelength", measured[1] * const.hour, "1/h")
show("Simulated rate, one third wavelength", measured[3] * const.hour, "1/h")
show("Simulated rate ratio", measured[3] / measured[1])
show("Full-contact amplitude limit", a_limit * 1e6, "um")
show("Simulated removal per e-fold", removed_in_efold * 1e6, "um")
show("Time for tenfold reduction", np.log(10) / rate / const.minute, "min")
show("Removal for tenfold reduction", a_limit * np.log(10) * 1e6, "um")
show("Partial-contact rate factor at twice limit", partial_factor, digits=3)
show("Texture decay length", texture * 1e6, "um")
show("Texture rate factor, formula", texture_factor)
show("Texture rate factor, nonlinear", texture_numeric)
show("Texture crossover wavelength", texture_wavelength * 1e3, "mm")
show("Texture-limited rate", removal / texture * const.hour, "1/h")
show("Mean slurry gap", mean_gap * 1e6, "um")
show("Slurry viscosity", viscosity * 1e3, "mPa s")
show("Slurry quadrature pressure ratio", fluid_ratio)
show("Texture and slurry factor, formula", combined_factor)
show("Texture and slurry factor, nonlinear", combined_numeric)
show("Decay rate with texture and slurry", rate * combined_factor * const.hour, "1/h")
show("Friction coefficient", friction)
show("Friction rate loss in the limit of vanishing mean load", 1 - friction_factor, digits=3)
show("Pad loss tangent", loss_tangent)
show("Ripple passing frequency", V / wavelength, "Hz")
show("Viscoelastic extra exponent", exponent, digits=3)
show("Rate ratio on halving wavelength", 2**(1 + exponent))
show("Finite-thickness relative change", thickness_factor - 1, digits=2)
show("Long test wavelength", long_wavelength * 1e3, "mm")
show("Thickness rate factor at long wavelength", long_factor)
show("Aluminium Young modulus", E_al / 1e9, "GPa")
show("Aluminium Poisson ratio", nu_al)
show("Workpiece-compliance rate loss", workpiece_loss, digits=3)
show("Pad density", pad_density, "kg/m3")
show("Pad shear-wave speed", shear_speed, "m/s", 3)
show("Squared speed ratio", (V / shear_speed)**2, digits=2)
show("Maximum ripple slope", k * a0, digits=3)
show("Hard-pad Young modulus", E_hard / 1e6, "MPa")
show("Hard-pad Poisson ratio", nu_hard)
show("Hard-pad full-contact limit", a_limit_hard * 1e9, "nm", 3)
show("Hard-pad texture rate factor", hard_factor, digits=3)
print("checks complete")
```

Running it gives:

```
Pad Young modulus: 1 MPa
Pad Poisson ratio: 0.48
Pad thickness: 3 mm
Mean pressure: 30 kPa
Sliding speed: 0.3 m/s
Preston coefficient: 3e-13 1/Pa
Wavelength: 2 mm
Initial amplitude: 500 nm
Effective pad modulus: 1.299 MPa
Pressure ripple amplitude: 1.021 kPa
Mean removal rate: 162 nm/min
Decay rate: 0.6613 1/h
Decay rate converted: 0.0001837 1/s
Decay time: 90.73 min
Simulated rate, full wavelength: 0.6613 1/h
Simulated rate, one third wavelength: 1.984 1/h
Simulated rate ratio: 3
Full-contact amplitude limit: 14.7 um
Simulated removal per e-fold: 14.7 um
Time for tenfold reduction: 208.9 min
Removal for tenfold reduction: 33.84 um
Partial-contact rate factor at twice limit: 0.75
Texture decay length: 2 um
Texture rate factor, formula: 0.8802
Texture rate factor, nonlinear: 0.8802
Texture crossover wavelength: 0.2721 mm
Texture-limited rate: 4.86 1/h
Mean slurry gap: 6 um
Slurry viscosity: 1 mPa s
Slurry quadrature pressure ratio: 0.1768
Texture and slurry factor, formula: 0.8594
Texture and slurry factor, nonlinear: 0.8594
Decay rate with texture and slurry: 0.5683 1/h
Friction coefficient: 0.5
Friction rate loss in the limit of vanishing mean load: 0.00037
Pad loss tangent: 0.1
Ripple passing frequency: 150 Hz
Viscoelastic extra exponent: 0.0635
Rate ratio on halving wavelength: 2.09
Finite-thickness relative change: 2.4e-06
Long test wavelength: 20 mm
Thickness rate factor at long wavelength: 4.088
Aluminium Young modulus: 70 GPa
Aluminium Poisson ratio: 0.35
Workpiece-compliance rate loss: 1.63e-05
Pad density: 1100 kg/m3
Pad shear-wave speed: 17.5 m/s
Squared speed ratio: 0.00029
Maximum ripple slope: 0.00157
Hard-pad Young modulus: 300 MPa
Hard-pad Poisson ratio: 0.3
Hard-pad full-contact limit: 57.9 nm
Hard-pad texture rate factor: 0.0282
checks complete
```
